# Counting the Quadratic Invariants of a Cubic Spin-3/2 Valence Edge: a numerical check

```python
"""Invariants quadratic in wave vector k for a spin-3/2 valence edge.

Result under test: for the cubic groups O, T_d, O_h with time reversal and
no magnetic field, the allowed Hermitian 4x4 terms of second order in k
form a real space of dimension three, spanned by the terms of
  H = -g1 k^2/2 + g2 sum_i k_i^2 (J_i^2 - 5/4)
      + g3 sum_{i<j} k_i k_j (J_i J_j + J_j J_i)      (atomic units).
J: spin-3/2 matrices; g1, g2, g3: dimensionless band parameters.
Energies are electron energies from the edge; hole energy = -energy.
The dimension is found as a null space of the symmetry conditions on
all Hermitian coefficient matrices, without use of the terms above.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, null_space

rng = np.random.default_rng(7)


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(up + up.T) / 2 + 0j, (up - up.T) / 2j, np.diag(m) + 0j]


def anti(a, b):
    return a @ b + b @ a


J = spin_matrices(1.5)
one4 = np.eye(4)
eps = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, c], eps[a, c, b] = 1, -1
Lcart = [-1j * eps[i] for i in range(3)]   # angular momentum 1, x y z basis

# Orthonormal real basis of the Hermitian 4x4 matrices
herm = []
for a in range(4):
    for b in range(a, 4):
        unit = np.zeros((4, 4), complex)
        unit[a, b] = 1
        if a == b:
            herm.append(unit)
        else:
            herm.append((unit + unit.T) / np.sqrt(2))
            herm.append(1j * (unit - unit.T) / np.sqrt(2))
herm = np.array(herm)


def components(matrix):
    return np.einsum('nij,ji->n', herm, matrix).real


def rotation(axis, angle):
    n = np.array(axis, float) / np.linalg.norm(axis)
    R = expm(-1j * angle * sum(n[i] * Lcart[i] for i in range(3))).real
    D = expm(-1j * angle * sum(n[i] * J[i] for i in range(3)))
    return R, D


def spin_action(D):
    return np.array([components(D @ h @ D.conj().T) for h in herm]).T


U = expm(-1j * np.pi * J[1])               # time reversal = U * conjugation
time_action = np.array([components(U @ h.conj() @ U.conj().T)
                        for h in herm]).T


def quadratic(k):
    x, y, z = k.T
    return np.array([x*x, y*y, z*z, y*z, z*x, x*y]).T


def linear(k):
    return k


samples = rng.normal(size=(40, 3))


def substitution(poly, R):
    """Matrix of the map p(k) -> p(R^-1 k) on the monomials."""
    return np.linalg.lstsq(poly(samples), poly(samples @ R), rcond=None)[0]


def invariants(poly, generators, time_reversal=True):
    """Orthonormal basis of all symmetry-allowed coefficient vectors."""
    maps = [np.kron(substitution(poly, R), spin_action(D))
            for R, D in generators]
    if time_reversal:
        maps.append(np.kron(substitution(poly, -np.eye(3)), time_action))
    size = maps[0].shape[0]
    return null_space(np.vstack([m - np.eye(size) for m in maps]),
                      rcond=1e-9)


def coefficients(poly, term):
    values = np.array([components(term(k)) for k in samples])
    return np.linalg.lstsq(poly(samples), values, rcond=None)[0].ravel()


def outside(space, vector):
    """Relative part of a vector that lies outside a space."""
    rest = vector - space @ (space.T @ vector)
    return np.linalg.norm(rest) / np.linalg.norm(vector)


C4, C3 = rotation([0, 0, 1], np.pi / 2), rotation([1, 1, 1], 2 * np.pi / 3)
C2, C2d = rotation([0, 0, 1], np.pi), rotation([1, 1, 0], np.pi)
S4 = (-C4[0], C4[1])
inversion = (-np.eye(3), one4)
groups = {'O': [C4, C3], 'T_d': [S4, C3], 'O_h': [C4, C3, inversion],
          'T': [C2, C3], 'T_h': [C2, C3, inversion],
          'sphere': [rotation([0, 0, 1], 1.0), C3]}
space = {name: invariants(quadratic, g) for name, g in groups.items()}
count = {name: s.shape[1] for name, s in space.items()}
no_time = invariants(quadratic, groups['O_h'], False)
lin = {name: invariants(linear, groups[name]) for name in ('O', 'T_d', 'O_h')}
assert count['O'] == count['T_d'] == count['O_h'] == 3
assert count['T'] == count['T_h'] == 4 and count['sphere'] == 2
assert no_time.shape[1] == 4
assert [lin[n].shape[1] for n in ('O', 'T_d', 'O_h')] == [2, 1, 0]
# A magnetic field is axial and odd in time, so its count in O_h is that
# of a time-odd vector under the proper rotations alone.
field_count = lin['O'].shape[1]


# Character sums over explicitly generated groups
def close_group(generators):
    elements = [np.eye(3)]
    for g in elements:
        for R, _ in generators:
            new = np.rint(R @ g)
            if not any(np.array_equal(new, e) for e in elements):
                elements.append(new)
    return elements


def chi_products(R):
    return (np.trace(R)**2 + np.trace(R @ R)) / 2


def chi_spin(R):
    angle = np.arccos(np.clip((np.trace(R) - 1) / 2, -1, 1))
    return 2 * np.cos(1.5 * angle) + 2 * np.cos(0.5 * angle)


group_O, group_T = close_group(groups['O']), close_group(groups['T'])
char_O = np.mean([chi_products(R)**2 for R in group_O])
char_T = np.mean([chi_products(R)**2 for R in group_T])
char_free = np.mean([chi_products(R) * chi_spin(R)**2 for R in group_O])
assert len(group_O) == 24 and len(group_T) == 12
assert np.isclose(char_O, count['O']) and np.isclose(char_T, count['T'])
assert np.isclose(char_free, no_time.shape[1])

# Time-even spin matrices: six, with the character of the products k_i k_j
even = (np.eye(16) + time_action) / 2
even_count = np.trace(even)
assert np.isclose(even_count, 6)
class_characters = []
for R, D in [(np.eye(3), one4), C3, C2, C4, C2d]:
    value = np.trace(even @ spin_action(D))
    assert np.isclose(value, chi_products(R))
    class_characters.append(int(round(value)))


# The derived terms span the null space
def term1(k):
    return k @ k * one4


def term2(k):
    return sum(k[i]**2 * (J[i] @ J[i] - 1.25 * one4) for i in range(3))


def term3(k):
    return sum(k[i] * k[j] * anti(J[i], J[j])
               for i, j in [(0, 1), (1, 2), (2, 0)])


vectors = np.array([coefficients(quadratic, t) for t in (term1, term2, term3)])
assert max(outside(space['O_h'], v) for v in vectors) < 1e-10
assert np.linalg.matrix_rank(vectors, tol=1e-8) == 3
gram = vectors @ vectors.T
assert np.allclose(gram, np.diag(np.diag(gram)), atol=1e-9)
assert outside(space['sphere'], vectors[1] + vectors[2]) < 1e-10
assert outside(space['sphere'], vectors[1]) > 0.1

# Terms that appear when an assumption is dropped
V = [anti(J[i], J[(i+1) % 3] @ J[(i+1) % 3] - J[(i+2) % 3] @ J[(i+2) % 3])
     for i in range(3)]


def time_odd_term(k):
    return sum(k[(i+1) % 3] * k[(i+2) % 3] * V[i] for i in range(3))


def linear_term(k):
    return sum(k[i] * V[i] for i in range(3))


root3 = np.sqrt(3)
G = [anti(J[1], J[2]) / root3, anti(J[2], J[0]) / root3,
     anti(J[0], J[1]) / root3, (J[0] @ J[0] - J[1] @ J[1]) / root3,
     J[2] @ J[2] - 1.25 * one4]


def tetrahedral_term(k):
    first = root3 / 2 * (k[0]**2 - k[1]**2)
    second = k[2]**2 - (k[0]**2 + k[1]**2) / 2
    return first * G[4] - second * G[3]


odd_vector = coefficients(quadratic, time_odd_term)
assert outside(no_time, odd_vector) < 1e-10
assert outside(space['O_h'], odd_vector) > 0.99
tet_vector = coefficients(quadratic, tetrahedral_term)
assert outside(space['T_h'], tet_vector) < 1e-10
assert outside(space['O_h'], tet_vector) > 0.99
assert outside(lin['T_d'], coefficients(linear, linear_term)) < 1e-10
for a in range(5):
    for b in range(5):
        assert np.allclose(anti(G[a], G[b]), 2 * (a == b) * one4)

# Model parameters: rough typical values in the regime of germanium
g1, g2, g3 = 13.4, 4.2, 5.7


def H4(k, p=(g1, g2, g3)):
    return -p[0] / 2 * term1(k) + p[1] * term2(k) + p[2] * term3(k)


def energy_formula(k, p=(g1, g2, g3)):
    x, y, z = k**2
    root = np.sqrt(p[1]**2 * (k @ k)**2
                   + 3 * (p[2]**2 - p[1]**2) * (x*y + y*z + z*x))
    mean = -p[0] / 2 * (k @ k)
    return np.array([mean - root, mean - root, mean + root, mean + root])


# p-orbital model with spin; J = 3/2 states built by lowering
Lp, Mp, Np = -(g1 + 4 * g2) / 2, -(g1 - 2 * g2) / 2, -3 * g3
S = spin_matrices(0.5)
J6 = [np.kron(Lcart[i], np.eye(2)) + np.kron(np.eye(3), S[i])
      for i in range(3)]
LS = sum(np.kron(Lcart[i], 2 * S[i]) for i in range(3))
states = [np.linalg.eigh(J6[2])[1][:, -1]]
for _ in range(3):
    low = (J6[0] - 1j * J6[1]) @ states[-1]
    states.append(low / np.linalg.norm(low))
W = np.array(states).T


def H_orbital(k):
    orbital = Np * np.outer(k, k)
    np.fill_diagonal(orbital, Mp * (k @ k) + (Lp - Mp) * k**2)
    return np.kron(orbital, np.eye(2))


delta = 1.7
for k in rng.normal(size=(12, 3)):
    assert np.allclose(np.linalg.eigvalsh(H4(k)), energy_formula(k))
    assert np.allclose(W.conj().T @ H_orbital(k) @ W, H4(k))
    shifted = (g1, np.hypot(g2, delta), g3)
    assert np.allclose(np.linalg.eigvalsh(H4(k) + delta*tetrahedral_term(k)),
                       energy_formula(k, shifted))

# Worked example in eV and angstrom
unit = const.hbar**2 / const.m_e / const.e * 1e20    # hbar^2/m0, eV A^2
so_gap, band_gap, temperature = 0.3, 0.8, 300.0
k0 = 0.02
directions = {'[100]': np.array([1.0, 0, 0]),
              '[110]': np.array([1.0, 1, 0]) / np.sqrt(2),
              '[111]': np.ones(3) / root3}


def holes4(k):
    return np.sort(-np.linalg.eigvalsh(unit * H4(k)))


def holes6(k):
    spin_orbit = so_gap / 3 * (LS - np.eye(6))
    return np.sort(-np.linalg.eigvalsh(unit * H_orbital(k) + spin_orbit))


def so_shift(k, index):
    """Relative change of a hole energy caused by the split-off band."""
    return holes6(k)[index] / holes4(k)[index] - 1


print('Allowed quadratic terms, O / T_d / O_h:',
      count['O'], count['T_d'], count['O_h'])
print('Allowed quadratic terms, T / T_h:', count['T'], count['T_h'])
print('Allowed quadratic terms, all rotations:', count['sphere'])
print('Quadratic terms in O_h without time reversal:', no_time.shape[1])
print('Linear terms, O / T_d / O_h:', *[s.shape[1] for s in lin.values()])
print('Terms linear in magnetic field, O_h:', field_count)
print('Time-even Hermitian matrices:', int(round(even_count)))
print('Their characters on E, C3, C2, C4, C2prime:', *class_characters)
print(f'Character sums O, T, O without time reversal: {char_O:.3f}, '
      f'{char_T:.3f}, {char_free:.3f}')
print(f'Band parameters g1, g2, g3 (rough): {g1}, {g2}, {g3}')
print(f'hbar^2/m0 = {unit:.4f} eV A^2')
print(f'p-orbital L, M, N = {Lp*unit:.2f}, {Mp*unit:.2f}, '
      f'{Np*unit:.2f} eV A^2')
print(f'Example wave vector = {k0:.3f} 1/A = {10*k0:.2f} 1/nm')
for name, n in directions.items():
    e = holes4(k0 * n)
    print(f'{name} heavy, light hole energy = {e[0]:.5f}, {e[2]:.5f} eV')
    mass = unit * k0**2 / 2 / e
    print(f'{name} heavy, light mass = {mass[0]:.4f}, {mass[2]:.4f} m0')

# Effect of the fourth term if time reversal is broken
odd_size = 0.1
k111 = k0 * directions['[111]']
e = np.sort(-np.linalg.eigvalsh(
    unit * (H4(k111) + odd_size * time_odd_term(k111))))
assert e[1] - e[0] > 1e-6 and abs(e[3] - e[2]) < 1e-12
assert np.isclose(e[2], holes4(k111)[2])
print(f'Time-odd coefficient (trial, units hbar^2/m0) = {odd_size}')
print(f'Heavy pair splitting it causes on [111] = {e[1]-e[0]:.3e} eV')

# Split-off band: second-order law checked at small k, then sizes
ks = 0.005 * directions['[100]']
coupling = np.sqrt(2) * g2 * unit * 0.005**2
actual = holes6(ks)[2] - holes4(ks)[2]
assert np.isclose(actual, -coupling**2 / so_gap, rtol=0.01)  # next order 0.3 %
print(f'Split-off energy (rough) = {so_gap} eV')
for name, n in directions.items():
    print(f'{name} split-off effect at example k, heavy, light = '
          f'{100*so_shift(k0*n, 0):.2f}, {100*so_shift(k0*n, 2):.2f} %')
kT = const.k * temperature / const.e
n110 = directions['[110]']
k_heavy, k_light = [k0 * np.sqrt(kT / holes4(k0 * n110)[i]) for i in (0, 2)]
print(f'Temperature = {temperature:.0f} K, kT = {kT:.5f} eV')
print(f'[110] k at hole energy kT, heavy, light = {k_heavy:.4f}, '
      f'{k_light:.4f} 1/A')
print(f'Split-off effect there, heavy, light = '
      f'{100*so_shift(k_heavy*n110, 0):.2f}, '
      f'{100*so_shift(k_light*n110, 2):.2f} %')
sheet, width_nm = 1e13, 5.0                  # cm^-2 and nm
density = sheet / (width_nm * 1e-7)          # cm^-3
k_fermi = (3 * np.pi**2 * density * 1e-24)**(1 / 3)
print(f'Channel: {sheet:.0e} cm^-2 in {width_nm:.0f} nm = '
      f'{density:.1e} cm^-3')
print(f'Fermi k, one spherical twofold band = {k_fermi:.4f} 1/A')
print(f'[110] heavy split-off effect there = '
      f'{100*so_shift(k_fermi*n110, 0):.2f} %')

# Conduction band: two-level model carrying the whole light-hole curvature
e_light = holes4(k0 * directions['[100]'])[2]
mix = np.sqrt(band_gap * e_light)
two_band = -np.linalg.eigvalsh([[band_gap, mix], [mix, 0]])[0]
print(f'Direct gap (rough) = {band_gap} eV')
print(f'[100] light hole, two-band effect = '
      f'{100*(two_band/e_light-1):.2f} %')

# Linear term of a III-V crystal, strain and confinement
c_lin = 0.005
e = np.sort(-np.linalg.eigvalsh(
    unit * H4(k0 * n110) + c_lin / root3 * linear_term(k0 * n110)))
print(f'III-V linear coefficient (rough) = {c_lin} eV A')
print(f'[110] pair splitting, heavy, light = {e[1]-e[0]:.2e}, '
      f'{e[3]-e[2]:.2e} eV')
b_def, strain = 2.0, 0.01
e = np.linalg.eigvalsh(b_def * strain * (J[2] @ J[2] - 1.25 * one4))
print(f'Deformation potential size (rough) = {b_def} eV')
print(f'Strain difference zz-xx = {strain}, edge splitting = '
      f'{e[-1]-e[0]:.4f} eV')
well_nm = 10.0
e = holes4(np.array([0, 0, np.pi / (10 * well_nm)]))
print(f'Hard-wall [001] width = {well_nm:.0f} nm, heavy-light splitting = '
      f'{e[2]-e[0]:.4f} eV')
print('finished without a failed check')
```

Printed output:

```
Allowed quadratic terms, O / T_d / O_h: 3 3 3
Allowed quadratic terms, T / T_h: 4 4
Allowed quadratic terms, all rotations: 2
Quadratic terms in O_h without time reversal: 4
Linear terms, O / T_d / O_h: 2 1 0
Terms linear in magnetic field, O_h: 2
Time-even Hermitian matrices: 6
Their characters on E, C3, C2, C4, C2prime: 6 0 2 0 2
Character sums O, T, O without time reversal: 3.000, 4.000, 4.000
Band parameters g1, g2, g3 (rough): 13.4, 4.2, 5.7
hbar^2/m0 = 7.6200 eV A^2
p-orbital L, M, N = -115.06, -19.05, -130.30 eV A^2
Example wave vector = 0.020 1/A = 0.20 1/nm
[100] heavy, light hole energy = 0.00762, 0.03322 eV
[100] heavy, light mass = 0.2000, 0.0459 m0
[110] heavy, light hole energy = 0.00407, 0.03677 eV
[110] heavy, light mass = 0.3744, 0.0414 m0
[111] heavy, light hole energy = 0.00305, 0.03780 eV
[111] heavy, light mass = 0.5000, 0.0403 m0
Time-odd coefficient (trial, units hbar^2/m0) = 0.1
Heavy pair splitting it causes on [111] = 8.621e-04 eV
Split-off energy (rough) = 0.3 eV
[100] split-off effect at example k, heavy, light = -0.00, -3.42 %
[110] split-off effect at example k, heavy, light = -1.43, -4.92 %
[111] split-off effect at example k, heavy, light = -0.00, -5.61 %
Temperature = 300 K, kT = 0.02585 eV
[110] k at hole energy kT, heavy, light = 0.0504, 0.0168 1/A
Split-off effect there, heavy, light = -8.91, -3.41 %
Channel: 1e+13 cm^-2 in 5 nm = 2.0e+19 cm^-3
Fermi k, one spherical twofold band = 0.0840 1/A
[110] heavy split-off effect there = -22.77 %
Direct gap (rough) = 0.8 eV
[100] light hole, two-band effect = -3.84 %
III-V linear coefficient (rough) = 0.005 eV A
[110] pair splitting, heavy, light = 2.65e-04, 8.12e-05 eV
Deformation potential size (rough) = 2.0 eV
Strain difference zz-xx = 0.01, edge splitting = 0.0400 eV
Hard-wall [001] width = 10 nm, heavy-light splitting = 0.0632 eV
finished without a failed check
```
